# Dopant Spacing and Donor Orbital Size in Heavily Doped Silicon

## The situation

Implanting donors into silicon and annealing the crystal puts a fraction of them on lattice sites where they can supply electrons. At low density each donor is a separate centre with an electron orbital spread over many lattice cells. As the density rises, the orbitals must at some point run into one another, and a description by isolated donor levels loses its basis. Is that point reached at an active concentration \(N=10^{20}\ \mathrm{cm^{-3}}\)?

The answer needs two lengths, the spacing and the orbital radius. The leading estimate treats the electron mass as isotropic; the first correction comes from its anisotropy. Algebra is in atomic units. Lengths are quoted in nm and energies in eV.

## The spacing

Give each donor a cube of volume \(1/N\). The edge is the characteristic spacing. Since \(1\ \mathrm{cm^{-3}}=10^{-21}\ \mathrm{nm^{-3}}\),

\[
d=N^{-1/3}=(0.1\ \mathrm{nm^{-3}})^{-1/3}=2.15\ \mathrm{nm}.
\]

The cube root makes this insensitive to errors in the concentration: a factor of two in \(N\) changes \(d\) by \(2^{1/3}=1.26\).

Implanted donors do not form a cubic array. If they are placed independently, a sphere of radius \(r\) around one donor is empty of others with probability \(e^{-cr^3}\), where \(c=4\pi N/3\). The mean of a positive distance is the integral of the probability that it exceeds \(r\). With \(t=cr^3\),

\[
\langle r_{\rm nn}\rangle=\int_0^\infty e^{-cr^3}dr
=\frac{c^{-1/3}}{3}\int_0^\infty t^{-2/3}e^{-t}dt
=\Gamma(4/3)\,c^{-1/3}=0.554\,d .
\]

This is 1.19 nm. Random occupation of a diamond lattice with constant 0.543 nm gave 1.20 nm, so the discreteness of the sites hardly matters here. The characteristic spacing is therefore not the typical distance to the nearest neighbour, which is about half as large.

## The orbital at leading order

In the effective-mass model the slowly varying envelope of a donor electron obeys a hydrogen-like equation. The host enters through its dielectric constant \(\varepsilon\) and the masses of a conduction valley, \(m_t\) along two axes and \(m_l\) along the third:

\[
\left[-\frac{\partial_x^2+\partial_y^2}{2m_t}-\frac{\partial_z^2}{2m_l}-\frac{1}{\varepsilon r}\right]F=EF .
\]

Take the spherical trial function \(F\propto e^{-r/a}\). For it \(\int|\nabla F|^2dV=1/a^2\), shared equally among the three axes, and \(\langle1/r\rangle=1/a\). Hence

\[
E(a)=\frac{1}{6a^2}\left(\frac{2}{m_t}+\frac1{m_l}\right)-\frac1{\varepsilon a}
=\frac1{2m_ca^2}-\frac1{\varepsilon a},\qquad
\frac3{m_c}=\frac2{m_t}+\frac1{m_l}.
\]

Setting \(dE/da=-1/(m_ca^3)+1/(\varepsilon a^2)=0\) gives

\[
a^*=\frac{\varepsilon}{m_c},\qquad E_0=-\frac{m_c}{2\varepsilon^2}.
\]

Rough silicon values are \(\varepsilon=11.7\), \(m_t=0.19\), \(m_l=0.92\), so \(m_c=0.258\). With the Bohr radius 0.0529 nm,

\[
a^*=\frac{11.7}{0.2583}\times0.0529\ \mathrm{nm}=2.40\ \mathrm{nm},
\qquad \frac d{a^*}=\frac{2.154}{2.397}=0.90 .
\]

The binding energy is 0.0257 eV. At leading order the two lengths agree to about ten per cent. They would be equal at \(N=1/a^{*3}=7.3\times10^{19}\ \mathrm{cm^{-3}}\). This equality is not the threshold at which isolated levels fail: Mott's rough criterion \(N^{1/3}a^*\approx0.25\) puts the change to metallic behaviour near \(10^{18}\ \mathrm{cm^{-3}}\) with this \(a^*\). The estimate scales as the inverse cube of the radius used, and the measured value for phosphorus in silicon is a few times higher, about \(4\times10^{18}\ \mathrm{cm^{-3}}\). Either value is far below the density considered here.

## The first correction: mass anisotropy

Measure the anisotropy by \(\delta=m_c/m_t-1\). The definition of \(m_c\) then fixes the other mass:

\[
\frac{m_c}{m_t}=1+\delta,\qquad \frac{m_c}{m_l}=1-2\delta .
\]

For silicon \(\delta=0.2583/0.19-1=0.36\). The orbital can lower its energy by contracting along the heavy axis, so use

\[
F\propto\exp\!\left(-\sqrt{\frac{x^2+y^2}{a^2}+\frac{z^2}{b^2}}\right),
\qquad a=s\,e^{\eta},\quad b=s\,e^{-2\eta}.
\]

Here \(s=(a^2b)^{1/3}\) is the geometric-mean radius and \(\eta\) the distortion. Measure lengths in \(a^*\) and energies in \(m_c/\varepsilon^2\). Rescaling each axis turns \(F\) into the hydrogen function, so the kinetic integral along an axis of radius \(a\) is \(1/(3a^2)\). In the potential, the radial average gives 1 and the angular average remains:

\[
E=\frac{k}{2s^2}-\frac Gs,\qquad
k=\tfrac13\left[2(1+\delta)e^{-2\eta}+(1-2\delta)e^{4\eta}\right],
\]
\[
G=\int_0^1\frac{du}{\sqrt{e^{2\eta}(1-u^2)+e^{-4\eta}u^2}} .
\]

Both \(\delta\) and \(\eta\) are treated as small and of the same order. In \(k\), the terms linear in \(\delta\) alone and in \(\eta\) alone cancel:

\[
k=\tfrac13\left[3-12\delta\eta+12\eta^2\right]+\dots=1-4\delta\eta+4\eta^2+\dots
\]

The quantity under the root in \(G\) is \(1+\eta(2-6u^2)+\eta^2(2+6u^2)+\dots\). Using \((1+w)^{-1/2}=1-\frac w2+\frac{3w^2}8-\dots\), with averages \(\langle u^2\rangle=\frac13\) and \(\langle u^4\rangle=\frac15\),

\[
G=1-\tfrac12(4)\eta^2+\tfrac38\left(4-8+\tfrac{36}{5}\right)\eta^2+\dots
=1-\tfrac45\eta^2+\dots
\]

Minimizing over \(s\) gives \(s=k/G\) and \(E=-G^2/(2k)\). To second order,

\[
E=-\tfrac12\left[1+4\delta\eta-\tfrac{28}{5}\eta^2\right].
\]

The bracket is largest when \(4\delta=\frac{56}5\eta\), that is \(\eta=5\delta/14\). Inserting this value,

\[
E=-\tfrac12\left[1+\tfrac57\delta^2\right],\qquad
s=1-4\delta\eta+\tfrac{24}{5}\eta^2=1-\tfrac{40}{49}\delta^2 .
\]

The shape changes at first order in \(\delta\), while the energy and the mean radius change at second order. These coefficients belong to the stretched trial family; they are not claimed for the exact ground state.

With \(\delta^2=0.129\), the mean radius falls by the fraction 0.106:

\[
s\simeq2.397\times(1-0.106)=2.14\ \mathrm{nm},\qquad \frac ds\simeq1.0 .
\]

The corrected binding energy is \(0.0257\times(1+0.092)=0.0281\) eV.

How good is this expansion at \(\delta=0.36\)? Minimizing the unexpanded trial energy gives \(a=2.44\) nm, \(b=1.40\) nm and a binding energy of 0.0296 eV. Its mean radius is \((2.436^2\times1.397)^{1/3}=2.02\) nm, hence \(d/s=1.06\). The first correction has the right sign and supplies somewhat more than half of the energy change. Diagonalization in a Gaussian basis gives nearly the same binding, 0.02965 eV when the basis is converged, with rms extents 2.46 nm and 1.35 nm along a light and the heavy axis. For the exponential trial function these extents equal \(a\) and \(b\), so the comparison is direct.

Along the heavy axis \(d/b=2.154/1.397=1.5\). For the effective-mass donor, without a core correction, "comparable" thus means within a factor of two along either axis.

## What comparable lengths imply: overlap

The mean number of other donors within \(a^*\) of a given donor is \(4\pi Na^{*3}/3=5.8\). In the spherical effective-mass model a single orbital therefore covers several donor sites. For the smaller orbital of a real donor, estimated below as 1.32 nm, the same count gives about one.

A second measure is the overlap of two spherical envelopes a distance \(R=xa^*\) apart. With lengths in \(a^*\), let \(r_1+r_2=x\xi\) and \(r_1-r_2=x\nu\), for which \(dV=(x^3/8)(\xi^2-\nu^2)\,d\xi\,d\nu\,d\phi\). Then

\[
S=\frac{x^3}{4}\int_1^\infty e^{-x\xi}\left(2\xi^2-\tfrac23\right)d\xi
=e^{-x}\left(1+x+\frac{x^2}{3}\right).
\]

The last step uses \(\int_1^\infty\xi^2e^{-x\xi}d\xi=e^{-x}(1/x+2/x^2+2/x^3)\) and \(\int_1^\infty e^{-x\xi}d\xi=e^{-x}/x\).

**Close donors.** Expanding the exponential, the linear terms cancel and the quadratic coefficient is \(\frac12-1+\frac13=-\frac16\):

\[
S=1-\frac{x^2}{6}+O(x^4).
\]

At \(x=0.899\) this gives 0.865; the full formula gives 0.883.

**Distant donors.** For large \(x\), the quadratic term in the bracket dominates:

\[
S=\frac{x^2e^{-x}}3\left(1+\frac3x+\frac3{x^2}\right).
\]

At \(10^{17}\ \mathrm{cm^{-3}}\) the spacing is 21.5 nm and \(x=8.99\). The leading term is 0.0034, the first correction raises it to 0.0045, and the full value is 0.0046. With \(a^*\) fixed, raising the density a thousandfold changes the overlap from half a per cent to nearly 90 per cent.

This is envelope overlap, not the full donor overlap. Silicon has six valleys at wave vectors \(\pm k_0\) along three axes. In the symmetric ground state all six enter with equal weight. Neglecting rapidly oscillating products of different valleys, and using the same spherical envelope for each, the overlap is \(S\) times

\[
f=\tfrac13\left[\cos k_0R_x+\cos k_0R_y+\cos k_0R_z\right].
\]

Average \(f^2\) over directions of \(\mathbf R\), with \(y=k_0R\). A plane wave averages to \(\sin q/q\), where \(q\) is the length of its wave vector times \(R\). The three squared cosines each give \(\frac12[1+\sin(2y)/(2y)]\). The six cross terms contain sums and differences of two components, for which \(q=\sqrt2\,y\). Therefore

\[
\langle f^2\rangle=\frac16\left[1+\frac{\sin2y}{2y}\right]+\frac23\,\frac{\sin\sqrt2y}{\sqrt2y}.
\]

The large-\(y\) limit is \(1/6\), an rms factor of 0.41, with corrections of order \(1/y\). Taking \(k_0\) as 0.85 of \(2\pi\) over the lattice constant gives \(k_0=9.84\ \mathrm{nm^{-1}}\), so \(y=21.2\) at \(R=d\), and the rms factor is 0.375. Only the rough size of about 0.4 is meaningful: the value shifts by up to 0.02 when \(k_0\) changes by a few per cent, and an average over actual lattice vectors of one sublattice near this length gives about 0.41. Interference reduces the rms overlap by a factor of two to three, so the envelope overlap alone does not determine transport.

## Screening and the isolated level

If the active donors supply carriers, these carriers screen each donor. Does the screened potential still hold a bound state?

First find the Fermi energy. An ellipsoid of energy \(E_F\) has \(k\)-space volume \(\frac{4\pi}3(2m_dE_F)^{3/2}\), with \(m_d^3=m_t^2m_l\). Six valleys and two spins give

\[
N=\frac{12}{8\pi^3}\,\frac{4\pi}{3}(2m_dE_F)^{3/2},\qquad
E_F=\frac{1}{2m_d}\left(\frac{3\pi^2N}{6}\right)^{2/3}.
\]

With \(m_d=0.321\), \(E_F=0.074\) eV. At 300 K, \(k_BT=0.0259\) eV, so \(E_F/k_BT=2.9\): the gas is degenerate, but not strongly.

A weak, slowly varying electrostatic potential \(\Phi\) raises the electron density by \((dn/d\mu)\Phi\). Away from the donor nucleus, Poisson's equation becomes

\[
\nabla^2\Phi=\frac{\Phi}{\lambda^2},\qquad
\frac1{\lambda^2}=\frac{4\pi}{\varepsilon}\frac{dn}{d\mu},\qquad
\Phi=\frac{e^{-r/\lambda}}{\varepsilon r}.
\]

At zero temperature \(n\propto\mu^{3/2}\), so \(dn/d\mu=3N/(2E_F)\) and \(\lambda=0.565\) nm. With the thermal occupation at 300 K, \(\lambda=0.60\) nm, or \(0.25a^*\).

For the spherical mass model, write the radial function as \(u(r)/r\), with \(u(0)=0\). The Cauchy–Schwarz inequality gives

\[
u(r)^2=\left(\int_0^ru'\,dr'\right)^2\le r\int_0^\infty u'^2dr'.
\]

The energy of a normalized s state is then bounded from below:

\[
E=\int_0^\infty\left(\frac{u'^2}{2m_c}-\Phi u^2\right)dr
\ge\left(\frac1{2m_c}-\int_0^\infty r\Phi\,dr\right)\int_0^\infty u'^2dr .
\]

Since \(\int_0^\infty r\Phi\,dr=\lambda/\varepsilon\), no negative energy is possible when \(\lambda\le\varepsilon/(2m_c)=a^*/2\). States with angular momentum have an additional positive energy and are excluded too. The value \(0.25a^*\) satisfies this sufficient condition. The actual threshold is higher: it lies at \(0.84a^*\), and a finite box of 40 radii raises the computed value to \(0.86a^*\).

Two cautions apply. The screening formula assumes a weak, slowly varying potential. Yet at \(r=\lambda\) the screened potential is still about 0.075 eV, as large as \(E_F\), and \(1/\lambda\) is 1.05 times \(2k_F\), where \(k_F=(3\pi^2N/6)^{1/3}\), so the approximation is strained at this density. Also, the proof uses the spherical mass. For anisotropic masses, replacing every mass by \(m_l\) gives the safe condition \(\lambda\le\varepsilon/(2m_l)=0.34\) nm, which is not met. The inequality then leaves the question open. Solving the anisotropic screened problem numerically settles it within this model: binding needs \(\lambda\) above about 1.7 nm, well beyond 0.60 nm.

## What isolated levels would predict

Suppose one nevertheless assigned each donor an isolated level \(E_D=0.05\) eV below the band. The site is either empty or holds one electron of either spin, so the ionized density is

\[
n=\frac{N}{1+2e^{(\mu+E_D)/k_BT}} .
\]

For a dilute electron gas \(n=N_ce^{\mu/k_BT}\), with \(N_c=12(m_dk_BT/2\pi)^{3/2}=2.74\times10^{19}\ \mathrm{cm^{-3}}\). Eliminating \(\mu\), and writing \(p=n/N\),

\[
p^2=\kappa(1-p),\qquad \kappa=\frac{N_c}{2N}e^{-E_D/k_BT}.
\]

The positive root \(p=\frac12(-\kappa+\sqrt{\kappa^2+4\kappa})\) has the limits

\[
p=1-\frac1\kappa+\dots\quad(\kappa\gg1),\qquad
p=\sqrt\kappa-\frac\kappa2+\dots\quad(\kappa\ll1).
\]

At \(10^{17}\ \mathrm{cm^{-3}}\), \(\kappa\simeq20\) and \(p\simeq0.95\). At \(10^{20}\ \mathrm{cm^{-3}}\), \(\kappa\simeq0.020\) and \(p\simeq0.141-0.010=0.13\); Fermi–Dirac statistics for the band change this to 0.12. Isolated levels would leave nearly nine tenths of the donors neutral, contradicting the premise that all of them supply carriers. The large overlap is the main reason that level picture should not be applied here. The screening estimate is weaker evidence, because it assumed that all donors are ionized. With only 12 per cent ionized, \(\lambda\) would be about 1.26 nm, and the model with a core well described below then still just binds. Screening shows that the fully ionized state is self-consistent, not that it is the only possibility.

## Real donors and the limits of the estimate

Phosphorus and arsenic in silicon have binding energies of very roughly 0.05 eV, well above the effective-mass value. The missing attraction acts close to the donor core. To size its effect, a Gaussian well of chosen range 0.2 nm was added to a spherical model that already had the anisotropic binding energy, and its depth was tuned to give 0.05 eV. The rms extent along an axis fell from 2.08 nm to 1.32 nm. Then \(d\) is 1.64 orbital sizes, and an exponential orbital of that size has envelope overlap 0.69. In this spherical model the lengths remain comparable. The model does not resolve the separate axes, however: with anisotropic masses the stronger binding also shrinks the already short heavy-axis extent, and \(d\) can then exceed twice that extent.

With this core well retained and the Coulomb part screened, the lowest level in a box of length \(L=83\) nm is \(+0.00017\) eV. An empty box would give \(0.0296\,(\pi/40)^2=0.00018\) eV, since \(L\) is 40 model radii. At the threshold for binding, the outer wave starts flat and fits a quarter wavelength into the box, giving about one quarter of that energy. The computed level lies well above this, so the well does not bind in this model.

The concentration \(10^{20}\ \mathrm{cm^{-3}}\) lies in the range used for heavily doped silicon contact regions. Real implanted layers break the assumption of uniform density: where the active concentration has dropped tenfold, \(d\) is 2.15 times larger, or 4.6 nm. Clustered and otherwise inactive dopants must not be counted in \(N\). Band-gap narrowing and nonparabolic bands are also outside the model, and no mobility follows from these lengths alone.

The agreement of the two lengths is specific to the host. For rough GaAs-like parameters, \(\varepsilon=12.9\) and \(m=0.067\), the orbital radius is 10.2 nm. At the same assumed active density \(d\) would be only 0.21 of it, and more than 400 other donors would lie within one orbital radius. This compares lengths only: active donor densities this high are not normally reached in GaAs. The numerical output collects the values for both cases.

## Table of computed values

```
active donor density: 1.0e+20 cm^-3
silicon eps, m_t, m_l: 11.7, 0.19, 0.92 (rough)
lattice constant: 0.543 nm; temperature: 300 K
spacing d: 2.154 nm
mean nearest distance, formula: 1.193 nm
mean nearest distance, random lattice: 1.197 nm
mass m_c: 0.2583; mass m_d: 0.3214 electron masses
spherical orbital radius a*: 2.397 nm
spherical binding energy: 0.0257 eV
ratio d/a*: 0.899
density at which d = a*: 7.26e+19 cm^-3
stretched trial a, b: 2.436, 1.397 nm
stretched trial binding: 0.0296 eV
diagonalized rms x, z: 2.464, 1.352 nm
diagonalized binding: 0.0296 eV
mean number of other donors within a*: 5.77
envelope overlap at d: 0.883
spacing at 1e17 cm^-3: 21.54 nm
envelope overlap at that spacing: 0.00461
valley wave number k0: 9.84 nm^-1
rms valley interference factor at d: 0.375
Fermi energy: 0.0740 eV
density from counted states / N: 1.0028
thermal energy kT: 0.0259 eV; E_F/kT: 2.86
chemical potential at 300 K: 0.0652 eV
screening length at 0 K: 0.565 nm
screening length at 300 K: 0.603 nm
screening length / a* at 300 K: 0.252
critical screening length / a* (finite box): 0.86
1/lam over 2k_F at 300 K: 1.05
rough real donor binding: 0.05 eV
central-cell well range: 0.2 nm
matched spherical radius before core: 2.076 nm
orbital size with core: 1.315 nm
d / size with core: 1.64
overlap at d, exponential of that size: 0.686
lowest level, core + screening: 0.00017 eV (bound if < 0)
box length for that level: 83.0 nm
isolated-donor ionised fraction at 1e17: 0.954
isolated-donor ionised fraction at 1e20: 0.122
light-mass orbital (eps 12.9, m 0.067): 10.19 nm
d / light-mass orbital: 0.211
```
